# Electron velocity, spectral weight and the phonon kink: two derivations: verification in Python

```python
# Result under test (T = 0, hbar = 1, energies in eV, lengths in angstrom):
# G = 1/(w - eps - Sigma(w)), eps = v (k - kF), Sigma independent of k. With
# lam = -dReSigma/dw(0): pole weight Z = v*/v = jump of n(k) = 1/(1+lam).
# Einstein phonon w0, coupling g, flat DOS N, half-bandwidth D, gN = g^2 N = lam w0/2:
# wide band ReSigma = gN ln|(w0-w)/(w0+w)|, ImSigma = -Gam for |w|>w0, Gam = pi gN.
# MDC = A(k,w) versus k at fixed w; its peak has slope s = d eps/dw = 1 - ReSigma'.
# Debye spectrum: alpha2F = lam (W/wD)^2 for W < wD, x = w/wD, here wD = w0.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

w0, lam, v, D = 0.05, 0.5, 3.0, 5.0
gN = lam * w0 / 2
Gam = np.pi * gN
def show(label, value, unit, fmt=".4f"):
    print(f"{label} = {value:{fmt}} {unit}")
for lab, val, un in [("w0 = wD", w0, "eV"), ("lambda", lam, "(dimensionless)"),
                     ("v", v, "eV A"), ("D", D, "eV"), ("g^2 N", gN, "eV")]:
    show(lab, val, un)

# ---- diagonalization of a Holstein ring, at most two phonons kept, versus the order-g^2 self-energy
L, Ne, hop, wr, z0 = 5, 3, 1.0, 0.7, 0.5 + 0.5j
lower, parity, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
def site_op(j):
    m = np.eye(1)
    for i in range(L):
        m = np.kron(m, parity if i < j else (lower if i == j else one))
    return m
c = [site_op(j) for j in range(L)]
states = [s for s in itertools.product(range(3), repeat=L) if sum(s) <= 2]
pos = {s: i for i, s in enumerate(states)}
X = np.zeros((L, len(states), len(states)))
for s in states:
    for j in range(L):
        t = s[:j] + (s[j] + 1,) + s[j + 1:]
        if t in pos:
            X[j, pos[t], pos[s]] = X[j, pos[s], pos[t]] = np.sqrt(s[j] + 1)
Ip, If = np.eye(len(states)), np.eye(2 ** L)
Hf = sum(-hop * (c[(j + 1) % L].T @ c[j] + c[j].T @ c[(j + 1) % L]) for j in range(L))
H0 = np.kron(Hf, Ip) + wr * np.kron(If, np.diag([float(sum(s)) for s in states]))
H1 = sum(np.kron(c[j].T @ c[j] - Ne / L * If, X[j]) for j in range(L))
number = np.repeat(np.diag(sum(a.T @ a for a in c)), len(states))
sector = np.where(np.abs(number - Ne) < 1e-9)[0]
ks = 2 * np.pi * np.arange(L) / L
ek = -2 * hop * np.cos(ks)
occ = (ek < 0).astype(float)
assert occ.sum() == Ne
def sigma_exact(g):
    H = H0 + g * H1
    e, u = np.linalg.eigh(H[np.ix_(sector, sector)])
    gs = np.zeros(H.shape[0]); gs[sector] = u[:, 0]
    w, U = np.linalg.eigh(H)
    out = []
    for k, eps in zip(ks, ek):
        ck = np.kron(sum(np.exp(-1j * k * j) * c[j] for j in range(L)) / np.sqrt(L), Ip)
        add = np.abs(U.T @ (ck.conj().T @ gs)) ** 2
        rem = np.abs(U.T @ (ck @ gs)) ** 2
        G = np.sum(add / (z0 - w + e[0])) + np.sum(rem / (z0 + w - e[0]))
        out.append(z0 - eps - 1 / G)
    return np.array(out)
emit = np.mean((1 - occ) / (z0 - ek - wr))
hole = np.mean(occ / (z0 - ek + wr))
sa, sb = sigma_exact(0.06), sigma_exact(0.03)
ra = np.max(np.abs(sa - 0.06 ** 2 * (emit + hole)))
rb = np.max(np.abs(sb - 0.03 ** 2 * (emit + hole)))
spread = np.max(np.abs(sa - sa[0])) / np.max(np.abs(sb - sb[0]))
rel = rb / abs(0.03 ** 2 * (emit + hole))
assert rel < 0.02 and abs(ra / rb - 16) < 2 and abs(spread - 16) < 3   # next order g^6
assert abs(sb[0] - 0.03 ** 2 * emit) > 0.2 * abs(sb[0])   # filled-state term is needed
print(f"ring: {L} sites, {Ne} electrons, hopping {hop} eV, phonon {wr} eV, z = {z0} eV")
show("ring: relative error of order-g^2 Sigma at g = 0.03 eV", rel, "(ratio)", ".1e")
show("ring: residual(g=0.06 eV)/residual(g=0.03 eV)", ra / rb, "(ratio)", ".2f")
show("ring: k-spread(g=0.06 eV)/k-spread(g=0.03 eV)", spread, "(ratio)", ".2f")

# ---- flat band: quadrature versus logarithms
def sigma_band_quad(z):
    f = lambda e: gN * (1 / (z - e - w0) + 1 / (z + e + w0))
    pts = [0.01, 0.05, 0.1, 0.3, 1.0]
    kw = dict(points=pts, limit=400, epsabs=1e-13, epsrel=1e-11)
    return quad(lambda e: f(e).real, 0, D, **kw)[0] + 1j * quad(lambda e: f(e).imag, 0, D, **kw)[0]
for z in [0.02 + 0.002j, 0.1 + 0.002j, -0.1 + 0.002j]:
    closed = gN * (np.log(z - w0) - np.log(z - w0 - D) + np.log(z + w0 + D) - np.log(z + w0))
    assert abs(sigma_band_quad(z) - closed) < 1e-9
lamD = lam * D / (D + w0)
h = 1e-5
assert abs(-(sigma_band_quad(h + 0j) - sigma_band_quad(-h + 0j)).real / (2 * h) - lamD) < 1e-6
re_e = lambda w: gN * np.log(abs((w0 - w) / (w0 + w)))
slope_e = lambda w: 1 + lam * w0 ** 2 / (w0 ** 2 - w ** 2)
def sigma_wide_quad(w):
    # energy integral for w > 0 along a ray rotated away from the retarded pole
    u = np.arange(-40, 40, 0.1)
    e = w0 * np.exp(u - 1j * np.pi / 4)
    return gN * 0.1 * np.sum(e * 2 * w / (w ** 2 - (w0 + e) ** 2))
for w in [0.01, 0.049, 0.051, 0.2]:
    assert abs(sigma_wide_quad(w) - (re_e(w) - 1j * Gam * (w > w0))) < 1e-11

# ---- level coupled to bath levels: pole energy, weight and occupation by diagonalization
def star(eps, band, scale_up=1.0, M=100, s0=w0 / 10):
    t, wt = np.polynomial.legendre.leggauss(M)
    top = np.log(1 + band / s0)
    u = top * (t + 1) / 2
    e, V = s0 * (np.exp(u) - 1), np.sqrt(gN * wt * top / 2 * s0 * np.exp(u))
    H = np.diag(np.concatenate([[eps], w0 + e, -w0 - e]))
    H[0, 1:] = H[1:, 0] = np.concatenate([np.sqrt(scale_up) * V, V])
    w, U = np.linalg.eigh(H)
    return w[M], U[0, M] ** 2, np.sum(U[0, w < 0] ** 2)
Z, wide, h = 1 / (1 + lam), 1e4, 1e-4
for band, lb in [(wide, lam), (D, lamD)]:
    assert abs(star(0.0, band)[1] - 1 / (1 + lb)) < 1e-5
    assert abs((star(h, band)[0] - star(-h, band)[0]) / (2 * h) - 1 / (1 + lb)) < 1e-5
jump = star(-1e-7, wide)[2] - star(1e-7, wide)[2]
assert abs(jump - Z) < 1e-5
to_ms = sc.e * sc.angstrom / sc.hbar
show("Z at kF", Z, "(dimensionless)")
show("jump of n(k) at kF, diagonalization", jump, "(dimensionless)")
show("v*", v * Z, "eV A")
show("v", v * to_ms, "m/s", ".3e")
show("v*", v * Z * to_ms, "m/s", ".3e")
show("Gam", Gam, "eV", ".5f")
show("lifetime 1/(2 Gam)", sc.hbar / (2 * Gam * sc.e) / sc.femto, "fs", ".2f")
show("lambda at finite D", lamD, "(dimensionless)", ".5f")
show("Z at finite D", 1 / (1 + lamD), "(dimensionless)", ".5f")
# counterexample: emission strength scaled by (1 + eps/e1) makes Sigma depend on k
e1 = 0.2
dS = -gN * np.log(1 + D / w0) / e1
vk = (star(h, D, 1 + h / e1)[0] - star(-h, D, 1 - h / e1)[0]) / (2 * h)
assert abs(vk - (1 + dS) / (1 + lamD)) < 1e-5 and abs(vk - star(0.0, D)[1]) > 0.1
print(f"k-dependent case e1 = {e1} eV: dSigma/deps = {dS:.4f}, v*/v = {vk:.4f} (ratios)")

# ---- first iteration with the dressed internal electron
reD = lambda w: gN * np.log(abs((w - w0) * (w + w0 + D) / ((w - w0 - D) * (w + w0))))
nloc = lambda w: (np.arctan2(D - w + reD(w), Gam) + np.arctan2(D + w - reD(w), Gam)) / np.pi
edge = brentq(lambda w: w - reD(w) - D, D + w0 + 1e-12, D + 1)
dlam = 2 * gN * (quad(lambda w: (nloc(w) - 1) / (w + w0) ** 2, w0, D,
                      points=[0.1, 0.5, D - 1, D - 0.2], limit=400)[0]
                 + quad(lambda w: nloc(w) / (w + w0) ** 2, D, D + w0, limit=200)[0]
                 + 1 / (D + 2 * w0) - 1 / (edge + w0))
est = -lam * Gam / (np.pi * D)
assert abs(dlam / est - 1) < 0.1          # estimate drops relative terms of order w0/D
print(f"dressing shift of lambda = {dlam:.5f}, estimate = {est:.5f} (dimensionless)")

# ---- poles away from kF and the sum rule
def continuum(eps, re, im):
    f = lambda x, s: w0 * im(x * w0) / np.pi / ((s * (x * w0 - re(x * w0)) - eps) ** 2 + im(x * w0) ** 2)
    return sum(quad(f, a, b, args=(s,), limit=400)[0] for s in (1, -1)
               for a, b in [(0, 1), (1, 2), (2, 10), (10, np.inf)])
for eps in [0.0, 0.05, 0.1]:
    E = brentq(lambda w: w - re_e(w) - eps, -w0 * (1 - 1e-12), w0 * (1 - 1e-12), xtol=1e-15)
    Es, Zs, _ = star(eps, wide)
    cont = continuum(eps, re_e, lambda w: Gam * (w > w0))
    assert abs(Es - E) < 1e-6 and abs(Zs - 1 / slope_e(E)) < 1e-5
    assert abs(cont + 1 / slope_e(E) - 1) < 1e-6
    print(f"eps = {eps:.2f} eV: pole E = {E:.5f} eV, Z = {1/slope_e(E):.4f}, continuum = {cont:.4f}")

# ---- MDC peak and width by numerical search, Sigma from quadrature
def mdc(w, eta=1e-3):
    S = sigma_wide_quad(w) - 1j * eta * (w < w0)   # eta only gives the delta peak a width
    A = lambda k: -(1 / (w - v * k - S)).imag / np.pi
    kp = brentq(lambda k: A(k + 0.01) - A(k - 0.01), -0.3, 0.3, xtol=1e-15)
    half = lambda k: A(k) - A(kp) / 2
    return kp, brentq(half, kp, kp + 1) - brentq(half, kp - 1, kp)
h = 2e-5
for w in [0.01, 0.03, 0.04, 0.055, 0.08, 0.15]:
    s_num = v * (mdc(w + h)[0] - mdc(w - h)[0]) / (2 * h)
    assert abs(v * mdc(w)[0] - (w - re_e(w))) < 1e-10 and abs(s_num - slope_e(w)) < 1e-4
    print(f"w = {w:.3f} eV: ReSigma = {re_e(w):.5f} eV, k-kF = {mdc(w)[0]:.5f} 1/A, "
          f"s = {slope_e(w):.4f}, v/s = {v/slope_e(w):.3f} eV A")
turn = minimize_scalar(lambda w: mdc(w)[0], bounds=(0.052, 0.1), method="bounded",
                       options={"xatol": 1e-9}).x
assert abs(turn - w0 * np.sqrt(1 + lam)) < 1e-6 and abs(mdc(0.08)[1] - 2 * Gam / v) < 1e-9
show("end of back-bending w0 sqrt(1+lambda)", w0 * np.sqrt(1 + lam), "eV", ".5f")
show("MDC full width above w0", 2 * Gam / v, "1/A", ".5f")

# ---- Debye spectrum
logterm = lambda x: np.log1p(-1 / x ** 2) if x > 1 else np.log(1 / x ** 2 - 1)
def re_d(w):
    x = w / w0
    return -lam * w0 / 3 * (x + np.log(abs((1 + x) / (1 - x))) + x ** 3 * logterm(x))
slope_d = lambda x: 1 + lam * (1 + x ** 2 * logterm(x))
im_d = lambda w: np.pi * lam * w0 / 3 * min(w / w0, 1.0) ** 3
def re_d_quad(x):
    sq, kw = (lambda y: y * y), dict(epsabs=1e-14, epsrel=1e-12, limit=200)
    if x < 1:
        m = (quad(sq, 0, x, weight="alg-logb", wvar=(0, 0))[0]
             + quad(sq, x, 1, weight="alg-loga", wvar=(0, 0))[0])
    else:
        m = quad(lambda y: y * y * np.log(x - y), 0, 1, **kw)[0]
    return lam * w0 * (m - quad(lambda y: y * y * np.log(x + y), 0, 1, **kw)[0])
h = 1e-5
for x in [0.2, 0.6, 0.9, 0.99, 1.01, 1.2, 2.0]:
    s_num = 1 - (re_d_quad(x + h) - re_d_quad(x - h)) / (2 * h * w0)
    assert abs(re_d_quad(x) - re_d(x * w0)) < 1e-11 and abs(s_num - slope_d(x)) < 1e-5
    print(f"Debye w = {x*w0:.4f} eV: ReSigma = {re_d(x*w0):.5f} eV, "
          f"ImSigma = {-im_d(x*w0):.5f} eV, s = {slope_d(x):.4f}")
moment = 2 * quad(lambda y: lam * y ** 2 / y, 0, 1)[0]
assert abs(-re_d_quad(1e-3) / (1e-3 * w0) - moment) < 1e-5   # correction ~ x^2 ln x
contD = continuum(0.0, re_d, im_d)
assert abs(contD + 1 / (1 + moment) - 1) < 1e-6
u_star = 1 + lambertw(np.exp(-1)).real
xmax = minimize_scalar(re_d_quad, bounds=(0.5, 0.99), method="bounded",
                       options={"xatol": 1e-9}).x
assert abs(xmax - u_star ** -0.5) < 1e-5
x_lo, x_hi = brentq(slope_d, 0.9, 0.9999), brentq(slope_d, 1.0001, 1.2)
peak = lambda x: x * w0 - re_d_quad(x)
opt = dict(method="bounded", options={"xatol": 1e-9})
assert abs(minimize_scalar(lambda x: -peak(x), bounds=(0.9, 0.999), **opt).x - x_lo) < 1e-5
assert abs(minimize_scalar(peak, bounds=(1.001, 1.2), **opt).x - x_hi) < 1e-5
show("Debye continuum weight at kF", contD, "(dimensionless)")
print(f"Debye: u = {u_star:.5f}, x of largest |ReSigma| = {u_star**-0.5:.4f} (dimensionless)")
print(f"Debye: largest |ReSigma| = {-re_d(xmax*w0):.5f} eV at w = {xmax*w0:.5f} eV")
print(f"Debye back-bending from {x_lo*w0:.5f} eV to {x_hi*w0:.5f} eV")
print("tests ok")
```

Running it gives:

```
w0 = wD = 0.0500 eV
lambda = 0.5000 (dimensionless)
v = 3.0000 eV A
D = 5.0000 eV
g^2 N = 0.0125 eV
ring: 5 sites, 3 electrons, hopping 1.0 eV, phonon 0.7 eV, z = (0.5+0.5j) eV
ring: relative error of order-g^2 Sigma at g = 0.03 eV = 4.2e-04 (ratio)
ring: residual(g=0.06 eV)/residual(g=0.03 eV) = 15.99 (ratio)
ring: k-spread(g=0.06 eV)/k-spread(g=0.03 eV) = 15.98 (ratio)
Z at kF = 0.6667 (dimensionless)
jump of n(k) at kF, diagonalization = 0.6667 (dimensionless)
v* = 2.0000 eV A
v = 4.558e+05 m/s
v* = 3.039e+05 m/s
Gam = 0.03927 eV
lifetime 1/(2 Gam) = 8.38 fs
lambda at finite D = 0.49505 (dimensionless)
Z at finite D = 0.66887 (dimensionless)
k-dependent case e1 = 0.2 eV: dSigma/deps = -0.2884, v*/v = 0.4759 (ratios)
dressing shift of lambda = -0.00122, estimate = -0.00125 (dimensionless)
eps = 0.00 eV: pole E = 0.00000 eV, Z = 0.6667, continuum = 0.3333
eps = 0.05 eV: pole E = 0.03148 eV, Z = 0.5469, continuum = 0.4531
eps = 0.10 eV: pole E = 0.04841 eV, Z = 0.1111, continuum = 0.8889
w = 0.010 eV: ReSigma = -0.00507 eV, k-kF = 0.00502 1/A, s = 1.5208, v/s = 1.973 eV A
w = 0.030 eV: ReSigma = -0.01733 eV, k-kF = 0.01578 1/A, s = 1.7812, v/s = 1.684 eV A
w = 0.040 eV: ReSigma = -0.02747 eV, k-kF = 0.02249 1/A, s = 2.3889, v/s = 1.256 eV A
w = 0.055 eV: ReSigma = -0.03806 eV, k-kF = 0.03102 1/A, s = -1.3810, v/s = -2.172 eV A
w = 0.080 eV: ReSigma = -0.01833 eV, k-kF = 0.03278 1/A, s = 0.6795, v/s = 4.415 eV A
w = 0.150 eV: ReSigma = -0.00866 eV, k-kF = 0.05289 1/A, s = 0.9375, v/s = 3.200 eV A
end of back-bending w0 sqrt(1+lambda) = 0.06124 eV
MDC full width above w0 = 0.02618 1/A
Debye w = 0.0100 eV: ReSigma = -0.00526 eV, ImSigma = -0.00021 eV, s = 1.5636
Debye w = 0.0300 eV: ReSigma = -0.01759 eV, ImSigma = -0.00565 eV, s = 1.6036
Debye w = 0.0450 eV: ReSigma = -0.02323 eV, ImSigma = -0.01909 eV, s = 0.9127
Debye w = 0.0495 eV: ReSigma = -0.02085 eV, ImSigma = -0.02540 eV, s = -0.4097
Debye w = 0.0505 eV: ReSigma = -0.01889 eV, ImSigma = -0.02618 eV, s = -0.5029
Debye w = 0.0600 eV: ReSigma = -0.01291 eV, ImSigma = -0.02618 eV, s = 0.6464
Debye w = 0.1000 eV: ReSigma = -0.00664 eV, ImSigma = -0.02618 eV, s = 0.9246
Debye continuum weight at kF = 0.3333 (dimensionless)
Debye: u = 1.27846, x of largest |ReSigma| = 0.8844 (dimensionless)
Debye: largest |ReSigma| = 0.02326 eV at w = 0.04422 eV
Debye back-bending from 0.04894 eV to 0.05156 eV
tests ok
```
